**Equilibrium binding of hydrogen to magnesium acceptors**

The program evaluates $f=r_c/(1+r_0+r_c)$, with $r_c=Z\exp[(\mu_H+E_b-\epsilon_+-E_F)/kT]$ and $r_0=g\exp[(E_A-E_F)/kT]$. Here $f$ is the hydrogen-bound fraction, $\mu_H$ the hydrogen chemical potential, $E_b$ the binding energy of the complex, $\epsilon_+$ the reference formation energy of H⁺, $E_F$ the Fermi level and $E_A$ the acceptor level; $Z$ and $g$ are the degeneracies of the complex and the neutral acceptor. Exact enumeration of finite neutral crystals, extrapolated in size and given no Fermi level, is asserted to agree with the site formula, the law of mass action and the quadratic solution at 0.01 and 1 Torr. The largest difference in $f$ is $7.2\times10^{-6}$. Further assertions cover the hydrogen-rich ceiling, which holds only while H⁻ and electrons are negligible, a case with fixed total hydrogen, the slopes and half-coverage point, and the gas chemical potential against explicit level sums. For rough parameters of magnesium-doped gallium nitride at 1000 K, $f$ falls from 0.64 at 750 Torr of H₂ to 0.018 at $10^{-4}$ Torr. Cooling the 750 Torr state to 600 K with its hydrogen trapped raises $f$ to 0.93. The output also sizes the effects of binding energy, screening, thermal vibration, hole degeneracy and minority charged species.

## Program and output

```python
# Equilibrium fraction f of Mg acceptors bound to hydrogen:
#   f = rc/(1+r0+rc), rc = Z exp((mu+Eb-eps-EF)/kT), r0 = g exp((EA-EF)/kT)
# mu: H chemical potential from half the H2 ground-state energy (eV)
# Eb: energy of AH -> A(-) + H(+); eps: H(+) formation energy at EF=mu=0
# EF, EA: Fermi and acceptor levels above the valence-band edge (eV)
# Charge neutrality makes exp(-EF/kT) the root of a quadratic. The result is
# tested by exact enumeration of a finite neutral crystal without any EF.
# Densities are in cm^-3. Solid parameters: rough values for Mg-doped GaN.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln
from pyscf import gto, scf, fci

KB = const.k / const.e
T_ANNEAL, T_COOL = 1000.0, 600.0
N_ACC, N_DON, N_INT = 2e19, 1e18, 4.4e22
E_ACC, E_BIND, EPS_PLUS = 0.2, 0.7, -0.6
G_NEUTRAL, Z_COMPLEX = 4.0, 4.0
M_HOLE, M_ELECTRON, GAP, EPS_REL = 1.5, 0.2, 3.0, 9.0
H_PLUS_MINUS_LEVEL = 2.2
BOUND_H_QUANTA = np.array([0.39, 0.08, 0.08])


def band_density(T, mass):
    return 2e-6 * (2*np.pi*mass*const.m_e*const.k*T / const.h**2)**1.5


def site_fractions(T, mu, ef, eb=E_BIND):
    """Fractions of bound, neutral and negative acceptors at given EF."""
    kT = KB * T
    bound = Z_COMPLEX * np.exp((mu + eb - EPS_PLUS - ef) / kT)
    neutral = G_NEUTRAL * np.exp((E_ACC - ef) / kT)
    total = 1 + bound + neutral
    return bound/total, neutral/total, 1/total


def equilibrium(T, mu, donors=N_DON, eb=E_BIND, screen=0.0):
    """Closed solution; screen = energy lowering of each charge (eV)."""
    kT = KB * T
    holes = band_density(T, M_HOLE) * np.exp(screen / kT)
    protons = N_INT * np.exp((mu - EPS_PLUS + screen) / kT)
    bound = Z_COMPLEX * np.exp((mu + eb - EPS_PLUS - screen) / kT)
    neutral = G_NEUTRAL * np.exp((E_ACC - screen) / kT)
    P, Q = holes + protons, bound + neutral
    B, C = P + donors*Q, N_ACC - donors
    x = 2*C / (B + np.sqrt(B*B + 4*P*Q*C))
    return dict(f=bound*x/(1+Q*x), neutral=neutral*x/(1+Q*x),
                minus=1/(1+Q*x), ef=-kT*np.log(x), p=holes*x, h=protons*x)


def frozen_hydrogen(T, total_h):
    """Equilibrium with a fixed total hydrogen density."""
    def excess(mu):
        s = equilibrium(T, mu)
        return (s['f']*N_ACC + s['h'] - total_h) / N_ACC
    return equilibrium(T, brentq(excess, -4.0, 1.5, xtol=1e-13))


def ceiling(T):
    """Hydrogen-rich limit of f without donors, H(-) or electrons; and S."""
    S = Z_COMPLEX * N_ACC * np.exp(E_BIND/(KB*T)) / N_INT
    return 1 - (np.sqrt(1 + 4*S) - 1) / (2*S), S


def enumerate_crystal(T, mu, n, n_don, total_h=None):
    """Exact means per acceptor in a neutral crystal with n acceptors."""
    kT = KB * T
    c, a0, h = np.ogrid[0:n+1, 0:n+1, 0:n+1]   # complexes, neutral, H(+)
    minus = n - c - a0
    p = minus - h - n_don                      # holes, from neutrality
    sites = n * N_INT / N_ACC
    states = n * band_density(T, M_HOLE) / N_ACC
    allowed = (minus >= 0) & (p >= 0)
    if total_h is not None:
        allowed = allowed & (c + h == total_h)
    logw = (-gammaln(c+1) - gammaln(a0+1) - gammaln(np.maximum(minus, 0)+1)
            + c*np.log(Z_COMPLEX) + a0*np.log(G_NEUTRAL)
            - gammaln(h+1) - gammaln(sites-h+1)
            + p*np.log(states) - gammaln(np.maximum(p, 0)+1)
            + (a0*E_ACC + c*E_BIND + (c+h)*(mu-EPS_PLUS)) / kT)
    logw = np.where(allowed, logw, -np.inf)
    w = np.exp(logw - logw.max())
    w /= w.sum()
    return np.array([(w*q).sum() for q in (c, a0, h, p, minus)]) / n


def large_crystal(T, mu, don_frac, h_frac=None):
    """Remove the leading 1/n finite-size error."""
    res = []
    for n in (80, 160):
        tot = None if h_frac is None else round(h_frac*n)
        res.append(enumerate_crystal(T, mu, n, round(don_frac*n), tot))
    return 2*res[1] - res[0]


# ---- H2 molecule: full CI, cc-pVTZ ----
def h2_energy(R):
    mol = gto.M(atom=[['H', (0, 0, 0)], ['H', (0, 0, R)]],
                basis='cc-pvtz', verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    return fci.FCI(mf).kernel()[0]


R_CENTRE = 0.74
offsets = np.linspace(-0.12, 0.12, 9)
curve = np.poly1d(np.polyfit(
    offsets, [h2_energy(R_CENTRE + d) for d in offsets], 6))
shift = brentq(curve.deriv(), -0.08, 0.08)
bond = R_CENTRE + shift
hartree = const.physical_constants['Hartree energy'][0]
m_atom = const.m_p + const.m_e
force_k = curve.deriv(2)(shift) * hartree / 1e-20
omega = np.sqrt(force_k / (m_atom/2))
quantum = const.hbar * omega / const.e
theta_rot = const.hbar**2 / (m_atom * (bond*1e-10)**2) / const.k


def mu_gas(T, torr):
    """Chemical potential per H atom of H2 gas (eV)."""
    lam = const.h / np.sqrt(2*np.pi*2*m_atom*const.k*T)
    q_rot = T/(2*theta_rot) * (1 + theta_rot/(3*T))
    q_vib = 1 / (1 - np.exp(-quantum/(KB*T)))
    return 0.5*KB*T*np.log(torr*const.torr*lam**3/(const.k*T*q_rot*q_vib))


# ---- Test: gas formula against explicit level sums ----
box = 1e-6
levels = np.arange(1, 200001)
q_box = np.exp(-const.h**2*levels**2
               / (8*2*m_atom*box**2*const.k*T_ANNEAL)).sum()
J = np.arange(0, 80)
q_rot_sum = (np.where(J % 2 == 0, 1, 3) * (2*J+1)
             * np.exp(-J*(J+1)*theta_rot/T_ANNEAL)).sum() / 4
q_vib_sum = np.exp(-np.arange(60)*quantum/(KB*T_ANNEAL)).sum()
n_molecules = const.torr * box**3 / (const.k*T_ANNEAL)
mu_levels = 0.5*KB*T_ANNEAL*np.log(
    n_molecules / (q_box**3 * q_rot_sum * q_vib_sum))
assert abs(mu_levels - mu_gas(T_ANNEAL, 1.0)) < 2e-4

# ---- Test: enumeration against site formula, mass action, quadratic ----
kT = KB * T_ANNEAL
worst = 0.0
for torr in (1e-2, 1.0):
    mu = mu_gas(T_ANNEAL, torr)
    c, a0, h, p, minus = large_crystal(T_ANNEAL, mu, N_DON/N_ACC)
    s = equilibrium(T_ANNEAL, mu)
    ef_found = kT*np.log(band_density(T_ANNEAL, M_HOLE)/(p*N_ACC))
    f_site = site_fractions(T_ANNEAL, mu, ef_found)[0]
    worst = max(worst, abs(c - s['f']), abs(c - f_site))
    assert abs(ef_found - s['ef']) < 1e-3
    mass_action = Z_COMPLEX*h*N_ACC/N_INT*np.exp(E_BIND/kT)
    assert abs(c/minus/mass_action - 1) < 5e-3
    ratio = Z_COMPLEX/G_NEUTRAL*np.exp((mu+E_BIND-EPS_PLUS-E_ACC)/kT)
    assert abs(c/a0/ratio - 1) < 5e-3
assert worst < 1e-3

# ---- Test: hydrogen-rich ceiling and fixed-hydrogen solution ----
f_max, strength = ceiling(T_ANNEAL)
f_rich = large_crystal(T_ANNEAL, 0.0, 0.0)[0]
assert abs(f_rich - f_max) < 1e-3
for torr in np.logspace(-6, 4, 41):
    for don in (0.0, N_DON):
        state = equilibrium(T_ANNEAL, mu_gas(T_ANNEAL, torr), donors=don)
        assert state['f'] < f_max
f_fixed = large_crystal(T_ANNEAL, -1.0, N_DON/N_ACC, h_frac=0.8)[0]
assert abs(f_fixed - frozen_hydrogen(T_ANNEAL, 0.8*N_ACC)['f']) < 1e-3

# ---- Test: slopes and half-coverage point at fixed EF ----
mu_1 = mu_gas(T_ANNEAL, 1.0)
step, ef_ref = 1e-5, 0.4
f_ref, _, minus_ref = site_fractions(T_ANNEAL, mu_1, ef_ref)
slope_mu = (site_fractions(T_ANNEAL, mu_1+step, ef_ref)[0]
            - site_fractions(T_ANNEAL, mu_1-step, ef_ref)[0]) / (2*step)
slope_ef = (site_fractions(T_ANNEAL, mu_1, ef_ref+step)[0]
            - site_fractions(T_ANNEAL, mu_1, ef_ref-step)[0]) / (2*step)
assert abs(slope_mu - f_ref*(1-f_ref)/kT) < 1e-5
assert abs(slope_ef + f_ref*minus_ref/kT) < 1e-5


def mu_half(ef):
    return (EPS_PLUS + ef - E_BIND - kT*np.log(Z_COMPLEX)
            + kT*np.log(1 + G_NEUTRAL*np.exp((E_ACC-ef)/kT)))


for ef in (0.2, 0.4, 0.6):
    root = brentq(lambda m: site_fractions(T_ANNEAL, m, ef)[0]-0.5, -3, 2)
    assert abs(root - mu_half(ef)) < 1e-8


# ---- Size of neglected effects ----
def fuller_model(mu):
    """Adds Fermi-Dirac holes, electrons, H(-) and site exclusion."""
    def parts(ef):
        eta = -ef/kT
        integral = quad(lambda u: 2*u*u/(1+np.exp(u*u-eta)), 0, 8)[0]
        p = band_density(T_ANNEAL, M_HOLE)*2/np.sqrt(np.pi)*integral
        n = band_density(T_ANNEAL, M_ELECTRON)*np.exp((ef-GAP)/kT)
        plus = np.exp((mu-EPS_PLUS-ef)/kT)
        neg = plus*np.exp(2*(ef-H_PLUS_MINUS_LEVEL)/kT)
        h_charge = N_INT*(plus-neg)/(1+plus+neg)
        minus = site_fractions(T_ANNEAL, mu, ef)[2]*N_ACC
        return (p + h_charge + N_DON - minus - n) / N_ACC
    return site_fractions(T_ANNEAL, mu, brentq(parts, -0.2, 2.5))[0]


def screened(mu):
    """Debye estimate with holes and H(+) as mobile charges."""
    lowering = 0.0
    permittivity = EPS_REL * const.epsilon_0
    for _ in range(200):
        s = equilibrium(T_ANNEAL, mu, screen=lowering)
        kappa = np.sqrt(const.e**2*(s['p']+s['h'])*1e6
                        / (permittivity*const.k*T_ANNEAL))
        new = const.e*kappa/(8*np.pi*permittivity)
        change = abs(new - lowering)
        lowering = 0.5*(new + lowering)
    assert change < 1e-9
    return s['f'], lowering, 1e9/kappa


vib_free = kT*np.log(1-np.exp(-BOUND_H_QUANTA/kT)).sum()

# ---- Printed example ----
print(f"T anneal = {T_ANNEAL:.0f} K, kT = {kT:.5f} eV")
print(f"N_A = {N_ACC:.1e}, N_D = {N_DON:.1e}, N_i = {N_INT:.1e} cm^-3")
print(f"E_A = {E_ACC} eV, E_b = {E_BIND} eV, eps_plus = {EPS_PLUS} eV")
print(f"g = {G_NEUTRAL:.0f}, Z = {Z_COMPLEX:.0f}, hole mass = {M_HOLE} m_e")
print(f"N_v = {band_density(T_ANNEAL, M_HOLE):.3e} cm^-3")
print(f"H2 (FCI/cc-pVTZ): bond = {bond:.4f} angstrom")
print(f"H2 harmonic quantum = {quantum:.4f} eV")
print(f"H2 rotational temperature = {theta_rot:.2f} K")
print(f"mu_H at 1 Torr: formula {mu_1:.5f}, level sum {mu_levels:.5f} eV")
print("Fixed EF, H2 at 1 Torr:")
for ef in (0.2, 0.4, 0.6):
    f = site_fractions(T_ANNEAL, mu_1, ef)[0]
    print(f" EF = {ef} eV: f = {f:.4f}, half-coverage mu = {mu_half(ef):.4f} eV")
print("Self-consistent EF:")
for torr in (750.0, 1.0, 1e-2, 1e-4):
    mu = mu_gas(T_ANNEAL, torr)
    s = equilibrium(T_ANNEAL, mu)
    print(f" p(H2) = {torr:g} Torr: mu_H = {mu:.4f} eV, EF = {s['ef']:.4f} eV")
    print(f"  f = {s['f']:.5f}, A0 = {s['neutral']:.5f}, A- = {s['minus']:.5f}")
    print(f"  holes = {s['p']:.3e}, H+ = {s['h']:.3e} cm^-3")
p_ten = 10**brentq(lambda q: equilibrium(
    T_ANNEAL, mu_gas(T_ANNEAL, 10**q))['f'] - 0.1, -8, 3)
print(f"H2 pressure for f = 0.1: {p_ten:.3e} Torr")
print(f"Ceiling without donors: S = {strength:.3f}, f_max = {f_max:.4f}")
print(f"Enumerated hydrogen-rich f = {f_rich:.4f}")
print(f"Largest enumeration-formula difference in f = {worst:.1e}")
hot = equilibrium(T_ANNEAL, mu_gas(T_ANNEAL, 750.0))
trapped = hot['f']*N_ACC + hot['h']
cold = frozen_hydrogen(T_COOL, trapped)
print(f"Hydrogen trapped from 750 Torr state = {trapped:.4e} cm^-3")
print(f"After cooling to {T_COOL:.0f} K: f = {cold['f']:.4f}, "
      f"H+ = {cold['h']:.3e} cm^-3")
print("Sensitivity and neglected effects:")
for torr in (750.0, 1e-2):
    mu = mu_gas(T_ANNEAL, torr)
    base = equilibrium(T_ANNEAL, mu)['f']
    fuller = fuller_model(mu)
    assert abs(fuller - base) < 0.01
    f_scr, low, length = screened(mu)
    f_eb = equilibrium(T_ANNEAL, mu, eb=E_BIND+0.1)['f']
    f_vib = equilibrium(T_ANNEAL, mu - vib_free)['f']
    print(f" {torr:g} Torr: base f = {base:.4f}, E_b + 0.1 eV: f = {f_eb:.4f}")
    print(f"  degeneracy, electrons, H-, exclusion: f = {fuller:.4f}")
    print(f"  screening: length {length:.2f} nm, shift {low:.4f} eV, "
          f"f = {f_scr:.4f}")
    print(f"  thermal vibration of H: f = {f_vib:.4f}")
print(f"Rough bound-H quanta = {BOUND_H_QUANTA.tolist()} eV")
print(f"Thermal vibrational free energy of bound H = {vib_free:.4f} eV")
print(f"Rough gap = {GAP} eV, H(+/-) level = {H_PLUS_MINUS_LEVEL} eV")
print(f"Electron mass = {M_ELECTRON} m_e, permittivity = {EPS_REL}")
print("verified")
```

It prints:

```
T anneal = 1000 K, kT = 0.08617 eV
N_A = 2.0e+19, N_D = 1.0e+18, N_i = 4.4e+22 cm^-3
E_A = 0.2 eV, E_b = 0.7 eV, eps_plus = -0.6 eV
g = 4, Z = 4, hole mass = 1.5 m_e
N_v = 2.806e+20 cm^-3
H2 (FCI/cc-pVTZ): bond = 0.7426 angstrom
H2 harmonic quantum = 0.5467 eV
H2 rotational temperature = 87.28 K
mu_H at 1 Torr: formula -0.99380, level sum -0.99382 eV
Fixed EF, H2 at 1 Torr:
 EF = 0.2 eV: f = 0.7329, half-coverage mu = -1.0808 eV
 EF = 0.4 eV: f = 0.4916, half-coverage mu = -0.9909 eV
 EF = 0.6 eV: f = 0.1129, half-coverage mu = -0.8162 eV
Self-consistent EF:
 p(H2) = 750 Torr: mu_H = -0.7086 eV, EF = 0.6595 eV
  f = 0.64040, A0 = 0.00682, A- = 0.35278
  holes = 1.331e+17, H+ = 5.922e+18 cm^-3
 p(H2) = 1 Torr: mu_H = -0.9938 eV, EF = 0.4060 eV
  f = 0.47909, A0 = 0.13970, A- = 0.38120
  holes = 2.524e+18, H+ = 4.100e+18 cm^-3
 p(H2) = 0.01 Torr: mu_H = -1.1922 eV, EF = 0.3226 eV
  f = 0.14407, A0 = 0.42010, A- = 0.43583
  holes = 6.638e+18, H+ = 1.078e+18 cm^-3
 p(H2) = 0.0001 Torr: mu_H = -1.3906 eV, EF = 0.3068 eV
  f = 0.01807, A0 = 0.52684, A- = 0.45509
  holes = 7.972e+18, H+ = 1.295e+17 cm^-3
H2 pressure for f = 0.1: 4.065e-03 Torr
Ceiling without donors: S = 6.130, f_max = 0.6695
Enumerated hydrogen-rich f = 0.6695
Largest enumeration-formula difference in f = 7.2e-06
Hydrogen trapped from 750 Torr state = 1.8731e+19 cm^-3
After cooling to 600 K: f = 0.9262, H+ = 2.068e+17 cm^-3
Sensitivity and neglected effects:
 750 Torr: base f = 0.6404, E_b + 0.1 eV: f = 0.7702
  degeneracy, electrons, H-, exclusion: f = 0.6404
  screening: length 2.25 nm, shift 0.0355 eV, f = 0.5230
  thermal vibration of H: f = 0.6457
 0.01 Torr: base f = 0.1441, E_b + 0.1 eV: f = 0.3280
  degeneracy, electrons, H-, exclusion: f = 0.1443
  screening: length 2.00 nm, shift 0.0400 eV, f = 0.1060
  thermal vibration of H: f = 0.2854
Rough bound-H quanta = [0.39, 0.08, 0.08] eV
Thermal vibrational free energy of bound H = -0.0876 eV
Rough gap = 3.0 eV, H(+/-) level = 2.2 eV
Electron mass = 0.2 m_e, permittivity = 9.0
verified
```
